**Q.** My plane-wave calculation of a two-dimensional semiconductor uses a Fourier grid large enough to hold every harmonic of the density. The density between the grid points is then known exactly. So the exchange-correlation energy, which depends on the density alone, must be exact for that density too. What could be missing?

**A.** First, let us fix what the grid gives you. Take one dimension, with period $a$ and $\theta=2\pi x/a$. If the orbitals at one Bloch vector contain harmonics $g$ in a finite set, $|\psi|^2$ contains the differences $g-g'$, so

$$n(\theta)=\sum_{k=-M}^{M}c_k e^{ik\theta}.$$

On $N$ equally spaced points, harmonics whose indices differ by a multiple of $N$ have the same values. The $2M+1$ indices from $-M$ to $M$ stay distinct if $N\ge 2M+1$. Under that condition your first statement is right.

**Q.** And the integral?

**A.** Averaging over the grid is a separate operation. For one harmonic, with $r=e^{2\pi ik/N}$, the average is $\frac1N\sum_{j=0}^{N-1}r^j$. If $k$ is a multiple of $N$, then $r=1$ and the average is 1. Otherwise $(r-1)\sum_j r^j=r^N-1=0$ with $r\neq1$, so it is 0. The true average keeps $k=0$ alone; the grid also keeps $k=\pm N,\pm2N,\dots$

Now let $f(n)$ be a local energy density with Fourier coefficients $F_k$. Then

$$\langle f\rangle_N-\langle f\rangle=\sum_{l\ne0}F_{lN}.$$

The question is whether $f(n)$, not $n$, has harmonics at multiples of $N$.

**Q.** But $f$ is computed from a density with no such harmonics.

**A.** Multiplication creates them. The product of harmonics $k$ and $k'$ has index $k+k'$, so $n^p$ reaches $pM$ for integer $p$. Its grid average is exact if $N>pM$. For $n^2$ your grid suffices, because $2M+1>2M$. For $n^3$ it need not. At $N=3M$, the indices $\pm3M$ arise only from three factors of $c_M$ or of $c_{-M}=c_M^*$, so the error is

$$c_M^3+c_{-M}^3=2\,\mathrm{Re}\,c_M^3.$$

For a randomly chosen density with $M=4$, 12 points gave an error of 0.085% of $\langle n^3\rangle$, although 9 points already represent that density. Thirteen points remove the error.

The Hartree energy is quadratic in the density coefficients, so it is safe once they are known. Local exchange goes as $n^{4/3}$, which is not a polynomial.

**Q.** Then show me a case small enough to do by hand.

**A.** Take $n/\bar n=1+\cos\theta$, varying along $x$ only. Here $M=1$, and three points represent it exactly. With one point at $\theta=0$ the values are $2,\tfrac12,\tfrac12$:

$$\left\langle (n/\bar n)^{4/3}\right\rangle_3=\frac{2^{4/3}+2\,(1/2)^{4/3}}{3}=1.104514.$$

The true average is 1.123179, so the grid result is 1.66% too small. Now move the density by a sixth of a period. The values become $\tfrac32,\tfrac32,0$, and the average is $\tfrac23(3/2)^{4/3}=1.144714$, which is 1.92% too large. The density is represented exactly in both positions.

**Q.** Can you trace that error to particular harmonics?

**A.** Yes. Write $p=4/3$ and $f=(1+\cos\theta)^p$. Differentiation gives

$$f'=-p\,\frac{\sin\theta}{1+\cos\theta}\,f=-p\tan(\theta/2)\,f,\qquad \tan(\theta/2)=-i\,\frac{e^{i\theta}-1}{e^{i\theta}+1}.$$

Multiply by $e^{i\theta}+1$:

$$(e^{i\theta}+1)f'=ip\,(e^{i\theta}-1)f.$$

Insert $f=\sum_kF_ke^{ik\theta}$ and compare the coefficients of $e^{i(k+1)\theta}$:

$$kF_k+(k+1)F_{k+1}=p(F_k-F_{k+1})
\quad\Rightarrow\quad
\frac{F_{k+1}}{F_k}=\frac{p-k}{p+k+1}.$$

For $k=0,1,2$ the ratios are $4/7$, $1/10$ and $-2/13$. Their product is $F_3/F_0=-0.008791$. Since $F_{-3}=F_3$, the leading relative error on three points is $2F_3/F_0=-1.76\%$. The harmonics $\pm6,\pm9,\dots$ supply the remaining difference from $-1.66\%$.

A shift by $s$ multiplies $F_k$ by $e^{-2\pi iks/a}$. For $k=\pm3$ and $s=a/6$ this factor is $-1$, which reverses the leading error.

**Q.** Is 1.7% of exchange worth worrying about?

**A.** Local exchange per electron is proportional to $\bar n^{1/3}\langle(n/\bar n)^{4/3}\rangle$. At a round mean density of 300 electrons per nm³ its true value in this model is $-7.996$ eV. The three-point value is $-7.864$ eV, so the error is $0.0166\times7.996=0.133$ eV per electron. This is a deliberately coarse case, and the error falls with $N$: it is 0.128% at six points and 0.0097% at twelve.

**Q.** So how fast does it vanish in general?

**A.** There is no single rate, but it matters whether the density touches zero. In the case above, the recurrence at large $k$ gives

$$\left|\frac{F_{k+1}}{F_k}\right|=\frac{k-p}{k+p+1}\simeq1-\frac{2p+1}{k},$$

so $|F_k|\propto k^{-(2p+1)}=k^{-11/3}$. The power measured between 20 and 40 points was 3.67.

If $n/\bar n=1+\lambda\cos\theta$ with $0<\lambda<1$, the density stays positive. Factor it as $A(1+qe^{i\theta})(1+qe^{-i\theta})$. Matching terms gives $A(1+q^2)=1$ and $2Aq=\lambda$, hence $q=(1-\sqrt{1-\lambda^2})/\lambda<1$. Expanding both factors to the power $p$ gives, for $k\ge0$,

$$F_k=A^p\sum_{j\ge0}\binom pj\binom p{j+k}q^{2j+k}.$$

Successive binomials obey $\left|\binom p{k+1}/\binom pk\right|=(k-p)/(k+1)\simeq1-(p+1)/k$, so $\left|\binom pk\right|\propto k^{-7/3}$. For fixed $j$, $\binom p{j+k}/\binom pk\to(-1)^j$, and the remaining sum tends to $(1-q^2)^p$, which is not zero. Therefore $|F_k|\propto q^kk^{-7/3}$ at large $k$. For $\lambda=0.9$, $q=0.627$. A positive density in this family gives exponential convergence; one that touches zero gives a power law.

**Q.** My code minimizes the energy. Won't self-consistency repair the error?

**A.** It minimizes the grid energy $E_N=E+\delta$, where $\delta$ is the aliasing error. Let one parameter $u$ describe the density, with the true minimum at $u_0$. Near it,

$$E_N\simeq E(u_0)+\delta(u_0)+\delta'(u_0)(u-u_0)+\tfrac12E''(u_0)(u-u_0)^2,$$

where $\delta''$ is neglected beside $E''>0$. The minimum is at $u-u_0=-\delta'/E''$, and its energy is

$$E_N^{\min}\simeq E(u_0)+\delta(u_0)-\frac{\delta'(u_0)^2}{2E''(u_0)}.$$

The first-order error survives. I tried this for $\psi=\cos u+\sqrt2\sin u\cos\theta$, $n=\psi^2$ and the model energy $\sin^2u-\langle n\cos\theta\rangle-0.3\langle n^{4/3}\rangle$. Five points represent $n$ exactly. Compared with 2000 points, they moved the minimum energy by $-6.251\times10^{-5}$; the error at fixed density was $-6.244\times10^{-5}$.

**Q.** What would I see in a layer with a realistic cell?

**A.** In three dimensions, with $\Omega$ the cell volume and $\mathbf K$ the reciprocal vectors of the grid itself, the same argument gives

$$E_N(\mathbf s)-E=\Omega\sum_{\mathbf K\ne0}F_{\mathbf K}e^{-i\mathbf K\cdot\mathbf s}.$$

The energy depends on where the layer sits relative to the grid. This is the egg-box effect.

I took a model with the dimensions of monolayer MoS₂: lattice constant 0.32 nm, period 1.5 nm normal to the layer, and sulfur planes 0.16 nm from the metal plane. Eighteen valence electrons fill nine orthonormal combinations of smooth atomic-like functions: s and p on each sulfur, $d_{z^2}$ on the metal. The plane-wave cutoff is 300 eV, with a $3\times3$ mesh of Bloch vectors. Let $M$ be the largest density harmonic along an axis at this cutoff, whatever the Bloch vector. Taking $2M+1$ points along each axis gives $19\times19\times85$; I call this the minimal grid. It is minimal only for this axis-by-axis rule: in a hexagonal cell the harmonics can stay distinct on somewhat fewer in-plane points. For the $3\times3$ mesh alone, the rule gives 17 points along each in-plane axis.

In the local density approximation (LDA), the error is $-60$ µeV per cell with the metal plane on a grid plane, and $+140$ µeV half a grid spacing away. Harmonics computed on a finer grid predict 141 µeV for the second value. The range over 16 evenly spaced shifts is 213 µeV, while the Hartree energy shows no resolved change.

**Q.** Why is the range larger than the difference between your two positions, 200 µeV?

**A.** Because one harmonic isn't enough. Try $E_N=E_0+\alpha\cos Ks+\beta\cos2Ks$, with $K=356$ nm⁻¹. The two errors give $\alpha=(-60-140)/2=-100$ µeV. The curvatures at the two positions are $-9.07$ and $-33.13$ eV/nm². In this form their sum is $-8K^2\beta$, so $\beta=42$ µeV. Setting the slope to zero between the two positions gives $\cos Ks=-\alpha/(4\beta)=0.60$. That is the minimum, and it lies below the half-spacing energy by

$$-\alpha+2\beta+\frac{\alpha^2}{8\beta}=100+84+30=214\ \text{µeV},$$

in agreement with the range. Both symmetric positions are local maxima.

**Q.** Still, 0.2 meV per cell is harmless.

**A.** For many energy differences, yes. Derivatives are less forgiving, because each brings a factor $K$, or $2K$ for the second harmonic. Let $v=df/dn$. Moving the density rigidly by $s$ along $z$ changes it at the rate $-\partial_zn$, so the net force is

$$-\frac{dE_N}{ds}=\Omega\,\langle v\,\partial_zn\rangle_N.$$

In the continuum $v\,\partial_zn=\partial_zf$, which averages to zero over a period. On the grid, a quarter spacing from the first position, the force is $-37$ meV/nm.

The curvature $C$ acts as a false spring on the whole layer. For a cell mass $m=160$ u and $C=-33$ eV/nm², $\hbar\sqrt{|C|/m}=2.9$ meV. Since $C<0$, this is an imaginary frequency: a false instability where a rigid translation should cost nothing.

**Q.** Could that reach a mobility calculation?

**A.** It could if the raw force constants were used. A free sheet with bending stiffness $D$ and cell area $S$ has mass density $m/S$. If the false spring is the same at small wave vector $k$,

$$\omega^2=\frac{DS}{m}k^4+\frac Cm.$$

The terms are equal in size at $k=(|C|/DS)^{1/4}$. With a rough $D=10$ eV and $S=0.0887$ nm², this is $(33.13/0.887)^{1/4}=2.5$ nm⁻¹. An electron of mass $0.5\,m_e$ and energy $k_BT$ at 300 K has wave vector 0.58 nm⁻¹, well inside the spoiled range. Whether the mobility then changes depends on the coupling. In a flat free layer with mirror symmetry, a single flexural phonon cannot, at first order, scatter an electron between states of the same mirror parity. Between such states, the false spring matters through two-phonon processes, or once the symmetry is broken. Imposing the acoustic sum rule, that a rigid translation produces no force, removes this uniform spring. It does not correct the energy or the net force at the starting position.

**Q.** How far would you trust these figures for real MoS₂?

**A.** As a scale for this model, not as a prediction. The cell dimensions are roughly typical, but the density is neither self-consistent nor that of a particular pseudopotential. Of the changes I tried without refining the grid, the functional matters most. At the same density and grid, the gradient-corrected functional PBE raises the range from 213 to about 4000 µeV. With LDA, a smooth core charge of two electrons, of Gaussian width 0.03 nm on the metal, lowers it to 19 µeV. That suggests much of the LDA error comes from low valence density near the metal nucleus, but I haven't isolated the region. A $5\times5$ mesh gives 212 µeV. The period normal to the layer matters more, because it changes the spacing of the minimal grid: periods of 1.45, 1.6 and 2.0 nm give LDA ranges of about 250, 205 and 220 µeV, so the range is fixed only to about 20%. A shift along one in-plane lattice vector, with the metal plane on a grid plane, gives 20 µeV; over all in-plane directions at that height the range is about 33 µeV, and with the metal plane half a grid spacing higher it is about 140 µeV. A device channel usually rests on a dielectric, which changes its flexural modes; the estimate for a free sheet leaves that out.

**Q.** So should I raise the cutoff or refine the grid?

**A.** They are different remedies. You can keep the orbitals and their density fixed, pad the density coefficients with zeros, and evaluate exchange-correlation on a denser grid. With 1.5 times as many points per axis, the LDA range falls from 213 to 3.1 µeV; with twice as many, to 0.5 µeV. PBE at 1.5 times still has at least 700 µeV, so a grid adequate for LDA here is not adequate for PBE. Raising the cutoff to 400 eV changes the density and enlarges the minimal grid to $21\times21\times97$; the LDA range is then 76 µeV.

Choose the grid by shifting your own layer through one spacing, both along the normal and in the plane, and from more than one starting height. Do this with your own functional and core charge, and look at the quantity you need. If that is a phonon, check forces or curvatures as well as the energy. The remaining values are in the numerical output below.

## Computed values

```
ONE-DIMENSIONAL CASES
n^3 error at N=3M=12 (relative): 8.524e-04
mean of (1+cos)^(4/3), exact: 1.123179
same on 3 points, shift 0: 1.104514
same on 3 points, shift 1/6 period: 1.144714
F1/F0, F2/F0, F3/F0: 0.571429, 0.057143, -0.008791
relative exchange error, N=3: -1.6618 %
relative exchange error, N=6: 0.1278 %
relative exchange error, N=12: 0.0097 %
decay power when density touches zero: 3.671
q for lam=0.9: 0.6268
mean density: 300 nm^-3
exchange per electron, exact integral: -7.9964 eV
exchange per electron, 3 points: -7.8635 eV
difference: 0.1329 eV
toy minimum moved by: -6.2511e-05 (model units)
toy error at fixed density: -6.2439e-05 (model units)
MODEL LAYER, 300 eV CUTOFF
a, period, S height: 0.32, 1.5, 0.16 nm
decay S, decay Mo, smoothing: 0.04, 0.025, 0.02 nm
plane waves (largest k set): 1585; k mesh 3 x 3
minimal exact grid: 19 x 19 x 85
electrons: 18.00000000
largest density mismatch off grid: 2.1e-13 nm^-3
Hartree change, shift and grid: 0.0e+00 eV
LDA xc energy, fine grid: -192.082339 eV
LDA error at shift 0: -59.87 ueV
LDA error at half spacing: 140 ueV
half-spacing error from harmonics: 141.3 ueV
grid spacing along z: 0.01765 nm; K: 356.0 nm^-1
LDA egg-box range: 213.2 ueV
net force at quarter spacing: -36.6 meV/nm
curvature at shift 0: -9.073 eV/nm^2
curvature at half spacing: -33.13 eV/nm^2
cell mass: 160 u; bending stiffness: 10 eV
spurious acoustic energy: 2.942 meV
flexural modes spoiled below: 2.47 nm^-1
thermal electron k (0.5 m_e, 300 K): 0.582 nm^-1
EGG-BOX RANGE IN OTHER SETTINGS
LDA, grid x1.5: 3.07 ueV
LDA, grid x2: 0.487 ueV
PBE, minimal grid: 4013 ueV
PBE, grid x1.5: 700 ueV
LDA, shift in plane: 19.73 ueV
LDA, core charge 2 e, width 0.03 nm: 18.74 ueV
LDA, k mesh 5 x 5: 211.8 ueV
400 eV minimal grid: 21 x 21 x 97
LDA, 400 eV cutoff: 75.89 ueV
```
